# Why Auger-Limited Silicon Has Ideality Factor 2/3 and a High Fill Factor: a numerical check

```python
"""Auger-limited silicon cell in high injection: ideality factor 2/3 and fill factor.

Result under test: with n = p = ni exp(qV/2kT) the Auger rate C n^3 grows as
exp(qV/(m kT)) with m = 2/3, while radiation has m = 1. At equal photocurrent and
equal open-circuit voltage Voc the Auger cell has the higher fill factor
    FF = (w-1)^2/(a w),  w = LambertW(exp(1+a)),  a = q Voc/(m kT).
Symbols: n, p electron and hole density (cm^-3); C_N, C_P Auger coefficients of the
eeh and hhe processes (cm^6/s); B radiative coefficient (cm^3/s); v = qV/kT.
Material parameters are rough round values in the regime of a thin silicon wafer cell.
"""
import numpy as np
from scipy.constants import e as Q, k as KB, epsilon_0
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar
from scipy.special import lambertw

T0 = 300.0            # K
NI0 = 1e10            # intrinsic density at T0, cm^-3
N_BAND = 3e19         # effective density of states of each band at T0, cm^-3
C_N, C_P = 1.0e-30, 0.5e-30
B_SI = 5e-15          # every emitted photon counted as lost
WIDTH = 100e-4        # cm
J_L = 43e-3           # A/cm^2
EPS_R = 11.7
D_AMB = 15.0          # ambipolar diffusivity, cm^2/s
TAU, DOPING, R_S = 10e-3, 1e15, 0.3   # s, cm^-3, ohm cm^2
T_HOT, WEAK_EXP = 330.0, 2.9
VT = KB * T0 / Q
GAP = 2 * VT * np.log(N_BAND / NI0)   # eV, consistent with NI0


def ni_at(temp):
    return NI0 * (temp / T0)**1.5 * np.exp(-GAP * Q / (2 * KB) * (1 / temp - 1 / T0))


def screening_shift(total_density, temp):
    """Debye-Hueckel lowering of the quasi-Fermi splitting, in volts."""
    eps = EPS_R * epsilon_0
    length = np.sqrt(eps * KB * temp / (Q**2 * total_density * 1e6))
    return Q / (4 * np.pi * eps * length)


def simulate(c_n=C_N, c_p=C_P, b=0.0, tau=np.inf, doping=0.0, r_s=0.0,
             screening=False, temp=T0, exponent=3.0, j_l=J_L):
    """Solve a p-type or undoped cell numerically, with electron density as parameter."""
    vt, ni = KB * temp / Q, ni_at(temp)

    def state(log_n):
        n = np.exp(log_n)
        p = n + doping
        volt = vt * np.log(n * p / ni**2)
        if screening:
            volt -= screening_shift(n + p, temp)
        auger = (c_n * n + c_p * p) * (n / 1e16)**(exponent - 3)
        rate = n * p * (auger + b + 2 / (tau * (n + p))) * (1 - np.exp(-volt / vt))
        return n, volt, j_l - Q * WIDTH * rate

    log_oc = brentq(lambda s: state(s)[2], np.log(1e12), np.log(1e19), xtol=1e-13)

    def minus_power(s):
        _, volt, j = state(s)
        return -(volt - j * r_s) * j

    best = minimize_scalar(minus_power, bounds=(log_oc - 6, log_oc),
                           method="bounded", options={"xatol": 1e-10})
    n_oc, voc, _ = state(log_oc)
    n_mp, v_int, j_mp = state(best.x)
    return dict(n_oc=n_oc, voc=voc, n_mp=n_mp, vmp=v_int - j_mp * r_s, jmp=j_mp,
                power=-best.fun, ff=-best.fun / (j_l * voc))


def radiative_partner(voc, temp=T0):
    """Radiative cell whose coefficient is chosen to give the stated Voc."""
    b = J_L / (Q * WIDTH * ni_at(temp)**2 * np.expm1(voc * Q / (KB * temp)))
    return b, simulate(c_n=0.0, c_p=0.0, b=b, temp=temp)


def ff_formula(a):
    w = lambertw(np.exp(1 + a)).real
    return (w - 1)**2 / (a * w), w


# --- Auger rate from an explicit sum over states with Fermi occupations ---
x = np.arange(0.25, 20, 0.5)          # kinetic energies in kT
x1, x2, xh = np.meshgrid(x, x, x, indexing="ij")
gap_kt = GAP / VT
x_final = x1 + x2 + xh + gap_kt       # energy of the ejected electron
weight = np.sqrt(x1 * x2 * xh * x_final) / (1 + x1 + 0.5 * xh + x2)


def fermi(energy, eta):
    return 1 / (1 + np.exp(energy - eta))


def eeh_sum(eta_e, eta_h):
    f1, f2, fh = fermi(x1, eta_e), fermi(x2, eta_e), fermi(xh, eta_h)
    f3 = fermi(x_final, eta_e)
    forward = np.sum(weight * f1 * f2 * fh * (1 - f3))
    reverse = np.sum(weight * f3 * (1 - f1) * (1 - f2) * (1 - fh))
    n = np.sum(np.sqrt(x) * fermi(x, eta_e))
    p = np.sum(np.sqrt(x) * fermi(x, eta_h))
    return forward, reverse, n, p


coefficients = []
for eta_e, eta_h in [(-16, -16), (-8, -15), (-15, -8), (-7.5, -7.5), (-21, -21)]:
    fwd, rev, n_s, p_s = eeh_sum(eta_e, eta_h)
    assert abs(rev / fwd / np.exp(-(eta_e + eta_h + gap_kt)) - 1) < 1e-9
    coefficients.append(fwd / (n_s**2 * p_s))
spread = max(coefficients) / min(coefficients) - 1
assert spread < 2e-3                  # remaining spread is band degeneracy
net = []
for v_test in (24.0, 29.0):
    eta = (v_test - gap_kt) / 2
    fwd, rev, _, _ = eeh_sum(eta, eta)
    net.append(np.log(fwd - rev))
m_states = 5.0 / (net[1] - net[0])
assert abs(m_states - 2 / 3) < 1e-3

# --- ideality from the response of Voc to light intensity ---
auger = simulate()
b_same, partner = radiative_partner(auger["voc"])
m_auger = (simulate(j_l=2 * J_L)["voc"] - auger["voc"]) / (VT * np.log(2))
m_rad = (simulate(c_n=0, c_p=0, b=b_same, j_l=2 * J_L)["voc"]
         - partner["voc"]) / (VT * np.log(2))
assert abs(m_auger - 2 / 3) < 1e-7 and abs(m_rad - 1) < 1e-7


# --- local ideality in a doped base ---
def densities(v, doping):
    s = NI0**2 * np.exp(v)
    n = 2 * s / (doping + np.sqrt(doping**2 + 4 * s))
    return n, n + doping


v_grid = np.arange(16, 46, 0.01)
n_g, p_g = densities(v_grid, 1e16)
inverse_m = np.gradient(np.log(n_g * p_g * (C_N * n_g + C_P * p_g)), v_grid)[2:-2]
derived = (1 + (C_N + C_P) * n_g * p_g / ((n_g + p_g) * (C_N * n_g + C_P * p_g)))[2:-2]
assert np.max(np.abs(inverse_m - derived)) < 1e-4
m_low, m_high, m_min = 1 / inverse_m[0], 1 / inverse_m[-1], 1 / inverse_m.max()
c = C_N / C_P
assert abs(m_min - 1 / (1 + (1 + c) / (1 + np.sqrt(c))**2)) < 1e-4
assert abs(m_low - 1) < 1e-3 and abs(m_high - 2 / 3) < 1e-3 and m_min < 2 / 3

# --- more current at every voltage, at any doping ---
for doping in (0.0, 1e15, 1e17):
    voc_d = simulate(doping=doping)["voc"]
    vv = np.linspace(0.02, 0.999, 300) * voc_d / VT
    n_v, p_v = densities(vv, doping)
    n_o, p_o = densities(voc_d / VT, doping)
    lost_auger = ((C_N * n_v + C_P * p_v) * (n_v * p_v - NI0**2)
                  / ((C_N * n_o + C_P * p_o) * (n_o * p_o - NI0**2)))
    lost_rad = np.expm1(vv) / np.expm1(voc_d / VT)
    assert np.all(lost_auger < lost_rad)
    assert simulate(doping=doping)["ff"] > radiative_partner(voc_d)[1]["ff"]

# --- fill factor: numerical maximum power against the closed form ---
a_auger, a_rad = 1.5 * auger["voc"] / VT, auger["voc"] / VT
ff_a, w_a = ff_formula(a_auger)
ff_r, w_r = ff_formula(a_rad)
assert abs(ff_a - auger["ff"]) < 1e-8 and abs(ff_r - partner["ff"]) < 1e-8
assert abs(auger["voc"] - auger["vmp"] - VT * np.log(w_a) / 1.5) < 1e-6
assert abs(partner["voc"] - partner["vmp"] - VT * np.log(w_r)) < 1e-6
assert abs(auger["jmp"] / J_L - (1 - 1 / w_a)) < 1e-6
frac = np.linspace(0.001, 0.999, 2001)
ff_scan = [np.max(frac * (1 - np.expm1(frac * a) / np.expm1(a)))
           for a in np.linspace(0.5, 60, 120)]
assert np.all(np.diff(ff_scan) > 0)

# --- same material: Auger only, radiation only, both ---
rad_only = simulate(c_n=0, c_p=0, b=B_SI)
both = simulate(b=B_SI)
assert both["power"] < min(auger["power"], rad_only["power"])

# --- effects left out of the ideal model ---
extras = {
    "radiative loss": dict(b=B_SI),
    "defects, 10 ms": dict(tau=TAU),
    "doping 1e15 cm^-3": dict(doping=DOPING),
    "series 0.3 ohm cm2": dict(r_s=R_S),
    "carrier screening": dict(screening=True),
    "Auger ~ n^2.9": dict(exponent=WEAK_EXP),
    "330 K": dict(temp=T_HOT),
}
results = {name: simulate(**kw) for name, kw in extras.items()}
full = simulate(b=B_SI, tau=TAU, doping=DOPING, r_s=R_S, screening=True,
                exponent=WEAK_EXP)
full_partner = radiative_partner(full["voc"])[1]
hot_partner = radiative_partner(results["330 K"]["voc"], T_HOT)[1]
largest = max(results, key=lambda name: abs(results[name]["ff"] - auger["ff"]))


def half_integral(eta):
    return 2 / np.sqrt(np.pi) * quad(
        lambda t: 2 * t * t / (1 + np.exp(t * t - eta)), 0, 8, epsabs=0, epsrel=1e-11)[0]


filling = auger["n_oc"] / N_BAND
eta_exact = brentq(lambda s: half_integral(s) - filling, -12, 0, xtol=1e-12)
degeneracy_mv = 2e3 * VT * (eta_exact - np.log(filling))
gradient = J_L * WIDTH / (Q * D_AMB)  # all pairs made in front, collected at the rear
c_sum = C_N + C_P
v_common = partner["vmp"]
lost_a = J_L * np.exp(1.5 * (v_common - auger["voc"]) / VT)
lost_r = J_L * np.exp((v_common - auger["voc"]) / VT)

print(f"T = {T0:.0f} K, kT/q = {1e3*VT:.3f} mV, gap used = {GAP:.3f} eV")
print(f"ni = {NI0:.1e} cm^-3, band density = {N_BAND:.1e} cm^-3")
print(f"C_n = {C_N:.1e}, C_p = {C_P:.1e}, sum = {c_sum:.1e} cm^6/s")
print(f"thickness = {WIDTH*1e4:.0f} um, J_L = {J_L*1e3:.1f} mA/cm^2")
print(f"generation rate J_L/(qW) = {J_L/(Q*WIDTH):.3e} cm^-3 s^-1")
print(f"state sum: m = {m_states:.4f}, spread of C = {100*spread:.3f} %")
print(f"m from Voc against light: Auger {m_auger:.4f}, radiative {m_rad:.4f}")
print(f"Voc gain on doubled light: Auger {1e3*m_auger*VT*np.log(2):.2f} mV,"
      f" radiative {1e3*m_rad*VT*np.log(2):.2f} mV")
print(f"p-type 1e16 cm^-3: m low {m_low:.4f}, high {m_high:.4f}, min {m_min:.4f}")
print(f"rate left after V drops by kT/q: Auger {np.exp(-1.5):.3f}, rad {np.exp(-1):.3f}")
print(f"common Voc = {auger['voc']:.4f} V, n at Voc = {auger['n_oc']:.3e} cm^-3")
print(f"partner B = {b_same:.3e} cm^3/s = {b_same/B_SI:.2f} x silicon B {B_SI:.1e}")
for name, cell, a, w in (("Auger", auger, a_auger, w_a), ("radiative", partner, a_rad, w_r)):
    print(f"{name}: a = {a:.3f}, w = {w:.3f}, FF = {cell['ff']:.4f}")
    print(f"  Vmp = {cell['vmp']:.4f} V, Voc-Vmp = {1e3*(cell['voc']-cell['vmp']):.1f} mV")
    print(f"  Jmp = {1e3*cell['jmp']:.2f} mA/cm^2, Jmp/J_L = {cell['jmp']/J_L:.4f}")
    print(f"  Vmp/Voc = {cell['vmp']/cell['voc']:.4f}, Pmax = {1e3*cell['power']:.2f} mW/cm^2")
print(f"FF gain = {100*(auger['ff']-partner['ff']):.2f} percentage points")
print(f"n at Auger maximum power = {auger['n_mp']:.3e} cm^-3")
print(f"lost at {v_common:.4f} V: Auger {1e3*lost_a:.3f}, rad {1e3*lost_r:.3f} mA/cm^2")
print(f"n/n_oc at that voltage = {np.exp((v_common-auger['voc'])/(2*VT)):.4f}")
print("Same silicon, own B:  Voc (V), FF, Pmax (mW/cm^2)")
for name, cell in (("Auger only", auger), ("radiation only", rad_only), ("both", both)):
    print(f"  {name}: {cell['voc']:.4f}, {cell['ff']:.4f}, {1e3*cell['power']:.2f}")
print("One effect added to the Auger cell:  Voc (V), FF")
for name, cell in results.items():
    print(f"  {name}: {cell['voc']:.4f}, {cell['ff']:.4f}")
print(f"largest single change of FF: {largest}")
print(f"radiative partner at 330 K, same Voc: FF = {hot_partner['ff']:.4f}")
print(f"all effects at 300 K: Voc = {full['voc']:.4f} V, FF = {full['ff']:.4f}")
print(f"ideal radiative cell at that Voc: FF = {full_partner['ff']:.4f}")
print(f"radiative/Auger rate: at Voc {B_SI/(c_sum*auger['n_oc']):.3f},"
      f" at max power {B_SI/(c_sum*auger['n_mp']):.3f}")
print(f"defect/Auger rate: at Voc {1/(TAU*c_sum*auger['n_oc']**2):.3f},"
      f" at max power {1/(TAU*c_sum*auger['n_mp']**2):.3f}")
print(f"screening shift at Voc = {1e3*screening_shift(2*auger['n_oc'], T0):.2f} mV")
print(f"degeneracy shift at Voc = {degeneracy_mv:.4f} mV")
print(f"density step to carry J_L (D = {D_AMB:.0f} cm^2/s) = {gradient:.2e} cm^-3")
print(f"  = {100*gradient/auger['n_mp']:.2f} % of n at maximum power")
print("all tests passed")
```

Running it gives:

```
T = 300 K, kT/q = 25.852 mV, gap used = 1.128 eV
ni = 1.0e+10 cm^-3, band density = 3.0e+19 cm^-3
C_n = 1.0e-30, C_p = 5.0e-31, sum = 1.5e-30 cm^6/s
thickness = 100 um, J_L = 43.0 mA/cm^2
generation rate J_L/(qW) = 2.684e+19 cm^-3 s^-1
state sum: m = 0.6667, spread of C = 0.008 %
m from Voc against light: Auger 0.6667, radiative 1.0000
Voc gain on doubled light: Auger 11.95 mV, radiative 17.92 mV
p-type 1e16 cm^-3: m low 1.0000, high 0.6667, min 0.6602
rate left after V drops by kT/q: Auger 0.223, rad 0.368
common Voc = 0.7640 V, n at Voc = 2.616e+16 cm^-3
partner B = 3.923e-14 cm^3/s = 7.85 x silicon B 5.0e-15
Auger: a = 44.331, w = 41.603, FF = 0.8939
  Vmp = 0.6998 V, Voc-Vmp = 64.3 mV
  Jmp = 41.97 mA/cm^2, Jmp/J_L = 0.9760
  Vmp/Voc = 0.9159, Pmax = 29.37 mW/cm^2
radiative: a = 29.554, w = 27.249, FF = 0.8556
  Vmp = 0.6786 V, Voc-Vmp = 85.4 mV
  Jmp = 41.42 mA/cm^2, Jmp/J_L = 0.9633
  Vmp/Voc = 0.8882, Pmax = 28.11 mW/cm^2
FF gain = 3.83 percentage points
n at Auger maximum power = 7.548e+15 cm^-3
lost at 0.6786 V: Auger 0.302, rad 1.578 mA/cm^2
n/n_oc at that voltage = 0.1916
Same silicon, own B:  Voc (V), FF, Pmax (mW/cm^2)
  Auger only: 0.7640, 0.8939, 29.37
  radiation only: 0.8173, 0.8627, 30.32
  both: 0.7619, 0.8875, 29.08
One effect added to the Auger cell:  Voc (V), FF
  radiative loss: 0.7619, 0.8875
  defects, 10 ms: 0.7623, 0.8719
  doping 1e15 cm^-3: 0.7641, 0.8942
  series 0.3 ohm cm2: 0.7640, 0.8778
  carrier screening: 0.7571, 0.8973
  Auger ~ n^2.9: 0.7657, 0.8913
  330 K: 0.7195, 0.8804
largest single change of FF: defects, 10 ms
radiative partner at 330 K, same Voc: FF = 0.8380
all effects at 300 K: Voc = 0.7549 V, FF = 0.8535
ideal radiative cell at that Voc: FF = 0.8543
radiative/Auger rate: at Voc 0.127, at max power 0.442
defect/Auger rate: at Voc 0.097, at max power 1.170
screening shift at Voc = 6.88 mV
degeneracy shift at Voc = 0.0159 mV
density step to carry J_L (D = 15 cm^2/s) = 1.79e+14 cm^-3
  = 2.37 % of n at maximum power
all tests passed
```
